**Kane bands at coinciding Γ6 and Γ8 levels**

With the split-off band removed, the Kane model at $E_g=0$ has the bands $E=\pm\hbar ck$ and $E=0$, each twofold, with $c=\sqrt{E_p/(3m_0)}$. Here $E_p=2m_0P^2/\hbar^2$ is the Kane energy, $P$ the Kane coupling, $E_g$ the energy of Γ6 relative to Γ8, and $\Delta$ the spin-orbit splitting. The program builds the six- and eight-band matrices from angular momentum, spin and the momentum coupling, and diagonalizes them for six directions of $\mathbf k$. It asserts that the energies agree with the closed six-band formula and with the eight-band cubic equation, for zero, positive and negative $E_g$. It also asserts the two-thirds share of the longitudinal orbital in Γ8, the angular momentum of the heavy-hole and cone states, the apex slopes with and without the free-electron term, the curvature $1/(4\Delta)$, and the band-edge mass $E_g/(2c^2)$. For $E_p=18.8$ eV the output gives $c=1.05\times10^6$ m/s. With $\Delta=1.0$ eV it shows both cones bending upward while the heavy holes stay at zero energy when the free-electron term is left out.

## Program and output

```python
"""
Result under test: in the Kane model with coinciding Gamma6 and Gamma8 levels
(Eg = 0) and no split-off band, the bands are E = +hbar*c*k, -hbar*c*k and 0,
each twice, with c = sqrt(Ep/(3 m0)).
Symbols: Ep = 2 m0 P^2/hbar^2 is the Kane energy, P the Kane coupling,
Eg = E(Gamma6) - E(Gamma8), Delta the spin-orbit splitting, k the wave number.
Energies are in eV and lengths in nm inside the matrices.
A finite Delta, a finite gap and the free-electron term are tested as well.
"""
import numpy as np
from scipy.constants import hbar, m_e, e

Ep = 18.8
Delta = 1.0
gap = 0.02
free_coeff = hbar**2 / (2 * m_e) / e * 1e18      # eV nm^2
P = np.sqrt(Ep * free_coeff)                     # eV nm
c = np.sqrt(Ep * e / (3 * m_e))                  # m/s
hbar_c = hbar * c / e * 1e9                      # eV nm

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
identity2 = np.eye(2)
levi = np.zeros((3, 3, 3))
for a, b, d in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, d] = 1
    levi[a, d, b] = -1
L = -1j * levi
L_sigma = sum(np.kron(L[j], sigma[j]) for j in range(3))
ls_values, ls_vectors = np.linalg.eigh(L_sigma)
assert np.allclose(ls_values, [-2, -2, 1, 1, 1, 1])
quartet = ls_vectors[:, 2:]                      # Gamma8 states


def coupling(kvec):
    """Block <S s| H |X_j s'> of the k.p term."""
    return 1j * P * np.kron(np.reshape(kvec, (1, 3)), identity2)


def eight_band(kvec, Eg, free=False):
    H = np.zeros((8, 8), complex)
    H[:2, :2] = Eg * identity2
    H[:2, 2:] = coupling(kvec)
    H[2:, :2] = H[:2, 2:].conj().T
    H[2:, 2:] = Delta / 3 * (L_sigma - np.eye(6))
    if free:
        H += free_coeff * np.dot(kvec, kvec) * np.eye(8)
    return H


def six_band(kvec, Eg):
    H = np.zeros((6, 6), complex)
    H[:2, :2] = Eg * identity2
    H[:2, 2:] = coupling(kvec) @ quartet
    H[2:, :2] = H[:2, 2:].conj().T
    return H


rng = np.random.default_rng(4)
directions = [np.array([0.0, 0.0, 1.0])]
for _ in range(5):
    v = rng.normal(size=3)
    directions.append(v / np.linalg.norm(v))

projector = quartet @ quartet.conj().T
assert np.allclose(projector, (L_sigma + 2 * np.eye(6)) / 3)

for n in directions:
    # share of the longitudinal p orbital that lies in Gamma8
    longitudinal = np.kron(n.reshape(3, 1), identity2)
    share = longitudinal.T @ projector @ longitudinal
    assert np.allclose(share, 2 / 3 * identity2, atol=1e-12)

    for k in (0.02, 0.1, 0.3):
        C = coupling(k * n) @ quartet
        assert np.allclose(C @ C.conj().T, 2 / 3 * (P * k)**2 * identity2)
        assert np.linalg.matrix_rank(C) == 2
        # six bands: gapless, normal and inverted order
        for Eg in (0.0, gap, -gap):
            root = np.sqrt(Eg**2 / 4 + (hbar_c * k)**2)
            formula = np.sort([Eg/2 + root, Eg/2 - root, 0.0] * 2)
            found = np.linalg.eigvalsh(six_band(k * n, Eg))
            assert np.allclose(found, formula, atol=1e-12)
        # eight bands against the cubic equation plus two flat states
        for Eg in (0.0, gap, -gap):
            q = (P * k)**2
            cubic = [1, Delta - Eg, -Eg * Delta - q, -2 * Delta * q / 3]
            roots = np.roots(cubic)
            assert np.max(np.abs(roots.imag)) < 1e-10
            formula = np.sort(np.concatenate([roots.real, roots.real, [0, 0]]))
            found = np.linalg.eigvalsh(eight_band(k * n, Eg))
            assert np.allclose(found, formula, atol=1e-10)

    # character of the states: angular momentum along k
    values, vectors = np.linalg.eigh(eight_band(0.1 * n, 0.0))
    J = np.zeros((8, 8), complex)
    spin_n = sum(n[j] * sigma[j] for j in range(3)) / 2
    L_n = sum(n[j] * L[j] for j in range(3))
    J[:2, :2] = spin_n
    J[2:, 2:] = np.kron(L_n, identity2) + np.kron(np.eye(3), spin_n)
    heavy = vectors[:, 4:6]
    cone = vectors[:, [2, 3, 6, 7]]
    J_heavy = np.linalg.eigvalsh(heavy.conj().T @ J @ heavy)
    assert np.allclose(J_heavy, [-1.5, 1.5], atol=1e-10)
    assert np.allclose(J @ J @ cone, 0.25 * cone, atol=1e-10)
    assert np.max(np.abs(heavy[:2])) < 1e-10
    assert np.max(np.abs(longitudinal.T @ heavy[2:])) < 1e-10

# slopes at the apex with finite Delta, without and with the free-electron term
n = directions[1]
k_small = 1e-4
to_speed = e * 1e-9 / hbar                       # (eV nm) -> m/s
for free in (False, True):
    E = np.linalg.eigvalsh(eight_band(k_small * n, 0.0, free))
    slope_up = E[7] / k_small * to_speed
    slope_down = E[2] / k_small * to_speed
    # allowed error: the quadratic terms, about 1e-5 relative at this k
    assert abs(slope_up / c - 1) < 1e-4
    assert abs(slope_down / c + 1) < 1e-4
    if not free:
        speed_eight = (slope_up - slope_down) / 2

# quadratic correction due to finite Delta
k_mid = 0.01
E = np.linalg.eigvalsh(eight_band(k_mid * n, 0.0))
curvature = (E[7] + E[2]) / 2 / (hbar_c * k_mid)**2
assert abs(curvature * 4 * Delta - 1) < 1e-3     # next term is of order k^4

# the free-electron term bends the heavy-hole band upward
E_free = np.linalg.eigvalsh(eight_band(0.1 * n, 0.0, True))
assert np.allclose(E_free[4:6], free_coeff * 0.1**2, atol=1e-12)
assert E_free[4] > 0

# finite gap: zero slope at k = 0 and mass Eg/(2 c^2)
E = np.linalg.eigvalsh(six_band(k_small * n, gap))
mass_numeric = hbar**2 * (k_small * 1e9)**2 / (2 * (E[5] - gap) * e)
mass_formula = gap * e / (2 * c**2)
assert abs(mass_numeric / mass_formula - 1) < 1e-4
slope_gapped = (E[5] - gap) / k_small * to_speed
assert slope_gapped < 0.01 * c

print(f"Kane energy Ep = {Ep:.1f} eV")
print(f"Kane coupling P = {P:.4f} eV nm")
print(f"cone velocity c = sqrt(Ep/(3 m0)) = {c:.4e} m/s")
print(f"hbar*c = {hbar_c:.4f} eV nm")
print(f"model spin-orbit splitting Delta = {Delta:.1f} eV")
print(f"apex velocity from eight-band matrix = {speed_eight:.4e} m/s")
print(f"curvature coefficient, eight bands = {curvature:.4f} 1/eV")
print(f"curvature coefficient 1/(4 Delta) = {1/(4*Delta):.4f} 1/eV")
print("Energies at Eg = 0 (all in meV):")
for k in (0.02, 0.05, 0.1, 0.2):
    E = 1e3 * np.linalg.eigvalsh(eight_band(k * n, 0.0))
    line = 1e3 * hbar_c * k
    print(f"k = {k:.2f} 1/nm: straight cone +/-{line:.2f} meV")
    print(f"  eight bands: upper {E[7]:.2f}, lower {E[2]:.2f} meV")
    print(f"  largest heavy-hole |E| below 1e-6 meV: "
          f"{bool(np.max(np.abs(E[4:6])) < 1e-6)}")
    print(f"  quadratic correction {1e3*(hbar_c*k)**2/(4*Delta):.3f} meV")
    print(f"  free-electron term {1e3*free_coeff*k**2:.3f} meV")
print(f"model gap Eg = {1e3*gap:.0f} meV")
print(f"gapped band-edge mass, formula = {mass_formula/m_e:.6f} m0")
print(f"gapped band-edge mass, six bands = {mass_numeric/m_e:.6f} m0")
root = np.sqrt(gap**2 / 4 + (hbar_c * 0.1)**2)
print(f"gapped upper band at k = 0.10 1/nm: {1e3*(gap/2+root):.2f} meV")
print(f"gapped lower band at k = 0.10 1/nm: {1e3*(gap/2-root):.2f} meV")
print("all assertions hold")
```

Running it gives:

```
Kane energy Ep = 18.8 eV
Kane coupling P = 0.8463 eV nm
cone velocity c = sqrt(Ep/(3 m0)) = 1.0499e+06 m/s
hbar*c = 0.6910 eV nm
model spin-orbit splitting Delta = 1.0 eV
apex velocity from eight-band matrix = 1.0499e+06 m/s
curvature coefficient, eight bands = 0.2500 1/eV
curvature coefficient 1/(4 Delta) = 0.2500 1/eV
Energies at Eg = 0 (all in meV):
k = 0.02 1/nm: straight cone +/-13.82 meV
  eight bands: upper 13.87, lower -13.77 meV
  largest heavy-hole |E| below 1e-6 meV: True
  quadratic correction 0.048 meV
  free-electron term 0.015 meV
k = 0.05 1/nm: straight cone +/-34.55 meV
  eight bands: upper 34.84, lower -34.24 meV
  largest heavy-hole |E| below 1e-6 meV: True
  quadratic correction 0.298 meV
  free-electron term 0.095 meV
k = 0.10 1/nm: straight cone +/-69.10 meV
  eight bands: upper 70.23, lower -67.83 meV
  largest heavy-hole |E| below 1e-6 meV: True
  quadratic correction 1.194 meV
  free-electron term 0.381 meV
k = 0.20 1/nm: straight cone +/-138.21 meV
  eight bands: upper 142.45, lower -132.81 meV
  largest heavy-hole |E| below 1e-6 meV: True
  quadratic correction 4.775 meV
  free-electron term 1.524 meV
model gap Eg = 20 meV
gapped band-edge mass, formula = 0.001596 m0
gapped band-edge mass, six bands = 0.001596 m0
gapped upper band at k = 0.10 1/nm: 79.82 meV
gapped lower band at k = 0.10 1/nm: -59.82 meV
all assertions hold
```
